# Kauzmann temperature for two model heat-capacity laws

## Question (20 marks)

A liquid alloy of Au, Ge and Si is undercooled below its eutectic temperature $T_m$ without crystallising. Its entropy of fusion is $\Delta S_f>0$, and the heat capacity of the liquid exceeds that of the crystalline mixture by $\Delta C_p(T)>0$. The Kauzmann temperature $T_K$ is the temperature at which the extrapolated entropies of liquid and crystalline mixture are equal.

(a) Derive the entropy difference $\Delta S(T)$ from the premises below. (5 marks)

(b) Find $T_K$ for constant $\Delta C_p$. (2 marks)

(c) Find $T_K$ for $\Delta C_p$ proportional to $1/T$. (2 marks)

(d) Show that the Gibbs energy difference between liquid and crystalline mixture is maximal at $T_K$, and find the maximum for both laws. (4 marks)

(e) Compare the two laws when they share $T_m$, $\Delta S_f$ and $\Delta C_p(T_m)$. (3 marks)

(f) Evaluate the results for a model Au–Ge–Si alloy. (4 marks)

## Premises and conventions

The symbol $\Delta$ means liquid minus crystalline mixture. Extensive quantities are taken per mole of atoms, and the pressure is constant. Interface contributions are left out of the model.

1. At $T_m$ the liquid, with mole fractions $x_i$, is in equilibrium with crystalline phases $\varphi$ of mole fractions $x_i^{\varphi}$. These phases, in atomic fractions $f_\varphi$ with $\sum_\varphi f_\varphi=1$, reproduce the overall composition: $\sum_\varphi f_\varphi x_i^{\varphi}=x_i$.
2. Below $T_m$ no crystals form in the liquid, but the liquid remains in internal equilibrium. Its internal variables $\xi_k$, which describe its atomic arrangement, take values at an interior minimum of its Gibbs energy and vary differentiably with $T$.
3. The crystalline reference keeps the fractions $f_\varphi$ and compositions $x_i^{\varphi}$ that it has at $T_m$. Each of its phases is in internal equilibrium at that fixed composition.
4. The function $\Delta C_p(T)$ is continuous and positive for $0<T\le T_m$. Each model law is extrapolated over this whole interval.

Premises 2 and 3 define a constrained equilibrium: atoms may rearrange within the liquid, but they may not pass from the liquid to the crystals or between crystalline phases.

## Solution

### (a) Entropy difference

**Equality of Gibbs energies at $T_m$.** In equilibrium the chemical potential $\mu_i$ of each element is the same in all coexisting phases. The Gibbs energy of the crystalline mixture is therefore

$$
G_{\text{cr}}(T_m)=\sum_\varphi f_\varphi\sum_i x_i^{\varphi}\mu_i
=\sum_i x_i\mu_i=G_{\text{liq}}(T_m),
$$

where the second equality uses premise 1. Hence

$$
\Delta G(T_m)=0. \tag{1}
$$

Since $\Delta G=\Delta H-T\Delta S$, the enthalpy of fusion is

$$
\Delta H_f=T_m\,\Delta S_f. \tag{2}
$$

**Temperature derivative of the Gibbs energy.** Let $\tilde G(T,\xi)$ be the Gibbs energy of the liquid for arbitrary internal variables, with entropy $S=-(\partial\tilde G/\partial T)_\xi$. Along the internally equilibrated liquid,

$$
\frac{dG}{dT}=\left(\frac{\partial\tilde G}{\partial T}\right)_{\xi}
+\sum_k\frac{\partial\tilde G}{\partial\xi_k}\frac{d\xi_k}{dT}=-S,
$$

because every derivative $\partial\tilde G/\partial\xi_k$ vanishes at the minimum. The same argument applies to each crystalline phase at its fixed composition. Adding the phases with the constant weights $f_\varphi$ and subtracting the result from that of the liquid gives

$$
\frac{d\Delta G}{dT}=-\Delta S. \tag{3}
$$

**Temperature derivative of the entropy.** Differentiating $\Delta H=\Delta G+T\Delta S$ and inserting (3) gives

$$
\Delta C_p=\frac{d\Delta H}{dT}
=-\Delta S+\Delta S+T\frac{d\Delta S}{dT}
=T\frac{d\Delta S}{dT}. \tag{4}
$$

The heat capacity of the liquid in (4) thus includes the contribution from the change of its internal variables with temperature.

**Integration.** Dividing (4) by $T$ and integrating from $T$ to $T_m$ gives $\Delta S(T_m)-\Delta S(T)$ on one side. With $\Delta S(T_m)=\Delta S_f$,

$$
\boxed{\Delta S(T)=\Delta S_f-\int_T^{T_m}\frac{\Delta C_p(T')}{T'}\,dT'} \tag{5}
$$

By (4) and premise 4, $\Delta S$ increases strictly with $T$. It therefore has at most one zero, and because $\Delta S_f>0$ any zero lies below $T_m$. A zero exists if the integral in (5) reaches $\Delta S_f$ at some positive temperature.

*Marks: 1 for (1), 2 for (3), 1 for (4), 1 for (5).*

### (b) Constant heat-capacity difference

Let $\Delta C_p(T)=c$, with $c>0$; call this law A. Equation (5) becomes

$$
\Delta S_A(T)=\Delta S_f-c\int_T^{T_m}\frac{dT'}{T'}
=\Delta S_f-c\ln\frac{T_m}{T}. \tag{6}
$$

The logarithm runs from zero at $T_m$ to infinity as $T\to0$, so a zero of $\Delta S_A$ exists. Setting (6) to zero gives $\ln(T_m/T_K)=\Delta S_f/c$, and therefore

$$
\boxed{T_{K,A}=T_m\exp\!\left(-\frac{\Delta S_f}{c}\right)} \tag{7}
$$

*Marks: 1 for (6), 1 for (7).*

### (c) Heat-capacity difference proportional to $1/T$

Let $\Delta C_p(T)=c\,T_m/T$; call this law B. The constant is chosen so that $c=\Delta C_p(T_m)$, as in law A. The integrand in (5) is now $cT_m/T'^2$, and

$$
\Delta S_B(T)=\Delta S_f-cT_m\left(\frac1T-\frac1{T_m}\right)
=\Delta S_f-c\left(\frac{T_m}{T}-1\right). \tag{8}
$$

The last bracket also runs from zero at $T_m$ to infinity as $T\to0$, so a zero exists. It satisfies $T_m/T_K=1+\Delta S_f/c$, which gives

$$
\boxed{T_{K,B}=\frac{T_m}{1+\Delta S_f/\Delta C_p(T_m)}} \tag{9}
$$

*Marks: 1 for (8), 1 for (9).*

### (d) Maximum of the Gibbs energy difference

The driving force for crystallisation, relative to the fixed crystalline mixture, is $\Delta G=G_{\text{liq}}-G_{\text{cr}}$. A positive value means that crystallisation lowers the Gibbs energy.

By (3), $d\Delta G/dT=-\Delta S$. The strict increase of $\Delta S$ fixes the sign of this slope on each side of $T_K$:

- For $T<T_K$, $\Delta S<0$, so $\Delta G$ increases with $T$.
- For $T_K<T\le T_m$, $\Delta S>0$, so $\Delta G$ decreases with $T$.

Thus $\Delta G$ has its maximum over $0<T\le T_m$ at $T_K$. The second derivative agrees:

$$
\frac{d^2\Delta G}{dT^2}=-\frac{\Delta C_p}{T}<0. \tag{10}
$$

Because $\Delta G(T_m)=0$ and $\Delta G$ rises on cooling from $T_m$ to $T_K$, the maximum is positive.

**Law A.** Integrating $\Delta C_p=c$ gives $\Delta H_A=T_m\Delta S_f-c(T_m-T)$. Subtracting $T\Delta S_A$ from (6),

$$
\Delta G_A(T)=(T_m-T)(\Delta S_f-c)+cT\ln\frac{T_m}{T}. \tag{11}
$$

At the Kauzmann temperature $\Delta S=0$, so $\Delta G=\Delta H$ and

$$
\Delta G_A^{\max}=T_m\Delta S_f-c\,(T_m-T_{K,A}). \tag{12}
$$

**Law B.** Integrating $\Delta C_p=cT_m/T$ gives $\Delta H_B=T_m\Delta S_f-cT_m\ln(T_m/T)$. Subtracting $T\Delta S_B$ from (8),

$$
\Delta G_B(T)=(T_m-T)(\Delta S_f+c)-cT_m\ln\frac{T_m}{T}. \tag{13}
$$

At $T_{K,B}$ the entropy term again vanishes, and

$$
\Delta G_B^{\max}=T_m\Delta S_f-cT_m\ln\frac{T_m}{T_{K,B}}. \tag{14}
$$

**Role of the constraint.** If the crystalline phases were allowed to exchange atoms at fixed overall composition, their equilibrium Gibbs energy would be the minimum over a set of states that includes the fixed mixture. It could not exceed $G_{\text{cr}}$. At each temperature, $\Delta G$ is therefore a lower bound on the driving force towards the relaxed crystalline mixture.

*Marks: 2 for the sign argument, 1 for (12), 1 for (14).*

### (e) Comparison at equal data

Let the two laws share $T_m$, $\Delta S_f$ and $c$, and write $r=T_m/T$. Subtracting (8) from (6) gives

$$
\Delta S_A-\Delta S_B=c\,(r-1-\ln r). \tag{15}
$$

The bracket vanishes at $r=1$ and has derivative $1-1/r>0$ for $r>1$. It is therefore positive at every temperature below $T_m$.

At $T_{K,A}$, where $\Delta S_A=0$, equation (15) gives $\Delta S_B<0$. Since $\Delta S_B$ increases with temperature, its zero lies higher:

$$
T_{K,B}>T_{K,A}. \tag{16}
$$

Integrating (3) from $T$ to $T_m$ and using (1) gives $\Delta G(T)=\int_T^{T_m}\Delta S\,dT'$. With (15), this implies $\Delta G_A(T)>\Delta G_B(T)$ for every $T<T_m$. Therefore

$$
\Delta G_A^{\max}\ge\Delta G_A(T_{K,B})>\Delta G_B(T_{K,B})=\Delta G_B^{\max}. \tag{17}
$$

Law B thus gives the higher Kauzmann temperature and the smaller maximum driving force.

For small $\sigma=\Delta S_f/c$, expansion of (7) and (9) gives

$$
\frac{T_{K,A}}{T_m}=1-\sigma+\frac{\sigma^2}{2}+O(\sigma^3),\qquad
\frac{T_{K,B}}{T_m}=1-\sigma+\sigma^2+O(\sigma^3). \tag{18}
$$

The two laws agree to first order in $\sigma$ and separate at second order. The leading term of both (12) and (14) is $cT_m\sigma^2/2=T_m(\Delta S_f)^2/(2c)$.

*Marks: 1 for (16), 1 for (17), 1 for (18).*

### (f) Numerical illustration: a model Au–Ge–Si eutectic

The model alloy has assumed atomic fractions 0.78 Au, 0.14 Ge and 0.08 Si. Its thermal parameters are also assumed: $T_m$ = 630 K, $\Delta S_f$ = 16 J/(mol K) and $c=\Delta C_p(T_m)$ = 20 J/(mol K), per mole of atoms. The results below belong to this model.

**Kauzmann temperatures.** The ratio of the two entropic parameters is $\sigma=\Delta S_f/c$ = 0.800. Equation (7) gives $T_{K,A}$ = 283 K, and equation (9) gives $T_{K,B}$ = 350 K.

**Maximum driving forces.** Equation (2) gives $\Delta H_f$ = 10.080 kJ/mol. Between $T_m$ and the respective Kauzmann temperature, the enthalpy difference falls by 6.938 kJ/mol for law A and by 7.406 kJ/mol for law B. Equations (12) and (14) then give the maxima in the table.

**Conversion to mass.** With the atomic masses 196.97 amu for Au, 72.63 amu for Ge and 28.085 amu for Si, the mean atomic mass is $\bar m=\sum_i x_i m_i$ = 166 amu. Dividing the molar driving force by $N_A\bar m$, where $N_A$ is the Avogadro constant, gives its value per unit mass.

| Quantity | Law A: constant $\Delta C_p$ | Law B: $\Delta C_p\propto1/T$ |
|---|---:|---:|
| $T_K$ (K) | 283 | 350 |
| $T_K/T_m$ | 0.449 | 0.556 |
| $\Delta G^{\max}$ (kJ/mol) | 3.142 | 2.674 |
| $\Delta G^{\max}$ (kJ/kg) | 18.9 | 16.1 |

The change from law A to law B raises the Kauzmann temperature by 66.9 K and lowers the maximum driving force by 0.468 kJ/mol, in agreement with (16) and (17).

*Marks: 2 for the Kauzmann temperatures, 1 for the molar driving forces, 1 for the conversion to mass.*